# Partition of a dopant between silicon and a thick static oxide

## Premises and result

Silicon fills the half-space $x>0$ and oxide fills $x<0$. The dopant concentration, in atoms per volume, is $C(x,t)$ in the silicon and $C_o(x,t)$ in the oxide. The anneal starts at $t=0$. The premises are the following.

**Premise 1: static geometry.** The ambient is inert in the sense that oxide is neither grown nor removed, so the interface stays at $x=0$. Both media are semi-infinite.

**Premise 2: Fick's law.** The temperature is constant, and the dopant moves by diffusion without drift. The diffusivities, $D$ in the silicon and $D_o$ in the oxide, are positive constants:

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2}\quad(x>0),\qquad \frac{\partial C_o}{\partial t}=D_o\frac{\partial^2C_o}{\partial x^2}\quad(x<0).\tag{1}$$

**Premise 3: initial state and regularity.** At $t=0$ the silicon has the uniform concentration $C_b$ and the oxide is undoped. The concentrations stay bounded and, for $t>0$, are smooth within each medium up to the interface. The interface flux is integrable in time from $t=0$.

**Premise 4: local equilibrium.** For $t>0$ the two sides of the interface obey

$$C(0,t)=m\,C_o(0,t),\tag{2}$$

with a constant segregation coefficient $m>0$. By this convention $m$ is the silicon-side value divided by the oxide-side value, and $m<1$ means that the oxide side is the richer one.

**Premise 5: no storage at the interface.** The flux that leaves the silicon enters the oxide:

$$D\,\frac{\partial C}{\partial x}\bigg|_{x=0}=D_o\,\frac{\partial C_o}{\partial x}\bigg|_{x=0}.\tag{3}$$

**Result.** Under these premises the silicon side of the interface has, at every $t>0$, the same concentration $C_s$, given by

$$\boxed{\frac{C_s}{C_b}=\frac{1}{1+\kappa},\qquad \kappa=\frac1m\sqrt{\frac{D_o}{D}}}\tag{4}$$

The profiles are

$$C=C_s+(C_b-C_s)\,\operatorname{erf}\frac{x}{2\sqrt{Dt}},\qquad C_o=\frac{C_s}{m}\,\operatorname{erfc}\frac{-x}{2\sqrt{D_ot}},\tag{5}$$

where $\operatorname{erf}\eta=(2/\sqrt\pi)\int_0^\eta e^{-s^2}ds$ and $\operatorname{erfc}\eta=1-\operatorname{erf}\eta$. The dose passed into the oxide, in atoms per area, is

$$\boxed{Q=2\,(C_b-C_s)\sqrt{\frac{Dt}{\pi}}}\tag{6}$$

Problems 1 to 4 prove these statements. Problem 5 draws their consequences, Problem 6 gives the condition under which a finite oxide counts as thick, and Problem 7 applies them to a model of boron under oxide in hydrogen.

## Problem 1. One medium with a fixed surface value

A medium $y>0$ with diffusivity $K$ starts at the uniform concentration $c_\infty$. For $t>0$ its surface is held at $c_0$. Show that

$$c(y,t)=c_0+(c_\infty-c_0)\,\operatorname{erf}\frac{y}{2\sqrt{Kt}}\tag{7}$$

solves this problem, and that the flux out of the medium through its surface is

$$j=(c_\infty-c_0)\sqrt{\frac{K}{\pi t}}.\tag{8}$$

**Solution.** Try $c=f(\eta)$ with $\eta=y/(2\sqrt{Kt})$. The chain rule gives

$$\frac{\partial c}{\partial t}=-\frac{\eta}{2t}f'(\eta),\qquad \frac{\partial^2c}{\partial y^2}=\frac{f''(\eta)}{4Kt}.$$

The diffusion equation becomes $f''+2\eta f'=0$. One integration gives $f'\propto e^{-\eta^2}$, and a second gives $f=A+B\operatorname{erf}\eta$ with constants $A$ and $B$.

The surface corresponds to $\eta=0$, so $A=c_0$. The initial state, $t\to0$ at fixed $y>0$, corresponds to $\eta\to\infty$, so $A+B=c_\infty$. This is (7).

The gradient at the surface is

$$\frac{\partial c}{\partial y}\bigg|_{y=0}=(c_\infty-c_0)\,\frac{2}{\sqrt\pi}\,\frac{1}{2\sqrt{Kt}}=\frac{c_\infty-c_0}{\sqrt{\pi Kt}}.$$

By Fick's law the flux toward $+y$ is $-K\,\partial c/\partial y$. The outward flux, toward $-y$, is therefore $K$ times the surface gradient, which is (8). It is negative when $c_0>c_\infty$, and the medium then takes up dopant.

## Problem 2. Joining the two media

Show that two solutions of the form (7), one in each medium, satisfy the interface conditions (2) and (3) at all $t>0$ when their surface values are $C_s$ and $C_s/m$, with $C_s$ given by (4).

**Solution.** In the silicon put $y=x$, $K=D$, $c_\infty=C_b$ and $c_0=C_s$, with $C_s$ a constant still to be found. In the oxide put $y=-x$, $K=D_o$ and $c_\infty=0$. Condition (2) fixes the oxide's surface value at $c_0=C_s/m$. With these substitutions (7) gives the two profiles (5), which satisfy (1), (2) and the initial state for any $C_s$.

By (8), the flux out of the silicon and the flux into the oxide are

$$j_{\rm out}=(C_b-C_s)\sqrt{\frac{D}{\pi t}},\qquad j_{\rm in}=\frac{C_s}{m}\sqrt{\frac{D_o}{\pi t}}.$$

Condition (3) requires them to be equal. Both carry the factor $1/\sqrt{\pi t}$, which cancels and leaves an equation without the time:

$$(C_b-C_s)\sqrt D=\frac{C_s}{m}\sqrt{D_o}.\tag{9}$$

Division by $\sqrt D$ gives $C_b-C_s=\kappa C_s$, which is (4). Since $\kappa>0$, the surface value lies between $0$ and $C_b$. Both profiles then rise with increasing $x$, so in both media the dopant flows toward $-x$.

## Problem 3. The surface value is reached at once

Problem 2 started from a constant surface value. Let the silicon-side value instead be an unknown function $C_i(t)=C(0,t)$. Show that the premises force $C_i(t)=C_s$ for every $t>0$, and that (5) is the unique solution.

**Solution.** Denote the Laplace transform by a bar, $\bar C(x,p)=\int_0^\infty e^{-pt}C(x,t)\,dt$, with $p>0$. The concentrations are bounded, so their transforms exist and are bounded in $x$. With the initial state, equations (1) become

$$p\bar C-C_b=D\,\frac{\partial^2\bar C}{\partial x^2},\qquad p\bar C_o=D_o\,\frac{\partial^2\bar C_o}{\partial x^2}.$$

Boundedness excludes the exponential that grows away from the interface in each medium. In the silicon the remaining solution with the interface value $\bar C_i$ is

$$\bar C=\frac{C_b}{p}-\left(\frac{C_b}{p}-\bar C_i\right)e^{-x\sqrt{p/D}}.\tag{10}$$

In the oxide, condition (2) gives $\bar C_o=(\bar C_i/m)\,e^{x\sqrt{p/D_o}}$. The transform of (3) then reads

$$\sqrt{pD}\left(\frac{C_b}{p}-\bar C_i\right)=\sqrt{pD_o}\;\frac{\bar C_i}{m}.$$

The factor $\sqrt p$ cancels, and

$$\bar C_i=\frac{C_b}{(1+\kappa)\,p}=\frac{C_s}{p}.$$

This is the transform of the constant $C_s$. By Lerch's theorem, two bounded continuous functions on $t>0$ with the same transform are equal, so $C_i(t)=C_s$. The transforms of both profiles are fixed by $\bar C_i$, and the same theorem makes (5) the unique solution.

The surface value therefore steps from $C_b$ to $C_s$ at the start of the anneal. At a fixed depth $x>0$ the concentration still tends to $C_b$ as $t\to0$, because the width of the depleted layer shrinks as $\sqrt{Dt}$.

## Problem 4. The transferred dose

Prove (6) in three ways: from the flux through the interface, from the dopant missing in the silicon, and from the dopant present in the oxide.

**Solution.** The flux $j_{\rm out}$ of Problem 2 diverges as $t^{-1/2}$ at the start, and its time integral is finite:

$$Q=(C_b-C_s)\sqrt{\frac D\pi}\int_0^t\frac{dt'}{\sqrt{t'}}=2\,(C_b-C_s)\sqrt{\frac{Dt}{\pi}}.$$

For the two space integrals define a function $g$ and integrate by parts:

$$g(\eta)=\sqrt\pi\int_\eta^\infty\operatorname{erfc}s\,ds=e^{-\eta^2}-\sqrt\pi\,\eta\operatorname{erfc}\eta.\tag{11}$$

The integrand is positive, so $g$ is positive and decreasing, from $g(0)=1$ to $g(\infty)=0$.

By (5), the deficit in the silicon is $C_b-C=(C_b-C_s)\operatorname{erfc}[x/(2\sqrt{Dt})]$. The substitution $x=2\sqrt{Dt}\,s$ gives

$$\int_0^\infty(C_b-C)\,dx=(C_b-C_s)\,2\sqrt{Dt}\;\frac{g(0)}{\sqrt\pi}=2\,(C_b-C_s)\sqrt{\frac{Dt}{\pi}}.$$

In the oxide the substitution $x=-2\sqrt{D_ot}\,s$ gives

$$\int_{-\infty}^0C_o\,dx=\frac{2C_s}{m}\sqrt{\frac{D_ot}{\pi}}.$$

By (9) this equals the silicon's loss. All three expressions agree with (6).

## Problem 5. Consequences of the partition

Show the following.

(a) The dose obeys

$$\frac1Q=\frac1{Q_{\rm Si}}+\frac1{Q_{\rm ox}},\qquad Q_{\rm Si}=2C_b\sqrt{\frac{Dt}{\pi}},\qquad Q_{\rm ox}=\frac{2C_b}{m}\sqrt{\frac{D_ot}{\pi}}.\tag{12}$$

(b) The oxide side of the interface is richer than the bulk silicon if and only if $m+\sqrt{D_o/D}<1$.

(c) The depth at which the deficit has fallen to half its surface value is independent of $m$ and $D_o$.

(d) The silicon profile determines the combination $\sqrt{D_o}/m$, but not $m$ and $D_o$ separately.

**Solution.** (a) By the time integral of (8), $Q_{\rm Si}$ is the dose that the silicon would lose with its surface held at zero. Likewise $Q_{\rm ox}$ is the dose that the oxide would take up with its surface held at $C_b/m$. Their ratio is $Q_{\rm ox}/Q_{\rm Si}=\kappa$. Inserting (4) in (6) gives

$$\frac{Q}{Q_{\rm Si}}=\frac{\kappa}{1+\kappa},\qquad \frac{Q}{Q_{\rm ox}}=\frac{1}{1+\kappa}.$$

The two fractions add to 1, which is (12). Hence $Q$ is smaller than either of the two doses. As $\kappa\to0$, $C_s/C_b\to1$ and $Q/Q_{\rm ox}\to1$: uptake by the oxide limits the transfer. As $\kappa\to\infty$, $C_s/C_b\to0$ and $Q/Q_{\rm Si}\to1$: supply from the silicon limits it.

(b) From (2) and (4),

$$C_o(0,t)=\frac{C_s}{m}=\frac{C_b}{m+\sqrt{D_o/D}}.\tag{13}$$

This exceeds $C_b$ if and only if the denominator is less than 1.

(c) The deficit divided by its surface value is $\operatorname{erfc}[x/(2\sqrt{Dt})]$. It equals $1/2$ at

$$x_{1/2}=2\eta_{1/2}\sqrt{Dt},\tag{14}$$

where $\eta_{1/2}$ = 0.477 is the root of $\operatorname{erfc}\eta=1/2$. The oxide thus affects only the amplitude of the depletion, through $\kappa$; its depth is set by $D$ and $t$.

(d) At given $C_b$ and $t$, the depth (14) fixes $D$, and the surface value fixes $\kappa=C_b/C_s-1$. The silicon profile in (5) contains no further parameter. Multiplying $m$ by any positive factor and $D_o$ by the square of that factor leaves $\kappa$, and hence this profile, unchanged. If $m$ is known, (4) can be inverted:

$$D_o=m^2D\left(\frac{C_b}{C_s}-1\right)^2.\tag{15}$$

## Problem 6. When a finite oxide counts as thick

Replace the semi-infinite oxide by a layer $-w<x<0$ and keep the other premises. Let its outer face be either sealed, with zero flux, or a perfect sink, with zero concentration. Write $C_i(t)$ for the silicon-side value and $Q_w(t)$ for the dose that has left the silicon. With $C_s$ and $Q$ still given by (4) and (6), show that in both cases

$$\left|\frac{C_i}{C_s}-1\right|\le\max(1,\kappa)\,\operatorname{erfc}\lambda,\qquad \left|\frac{Q_w}{Q}-1\right|\le\max\!\left(1,\frac1\kappa\right)g(\lambda),\tag{16}$$

where $\lambda=w/\sqrt{D_ot}$.

**Solution.** Put $q=\sqrt{p/D_o}$ and $z=e^{-2qw}$. The transformed oxide profile is

$$\bar C_o=B\left[e^{qx}+\sigma e^{-q(x+2w)}\right],$$

with an amplitude $B$ that does not depend on $x$. The choice $\sigma=+1$ makes the gradient vanish at $x=-w$ and describes the sealed face. The choice $\sigma=-1$ makes the value vanish there and describes the sink.

At the interface the value is $B(1+\sigma z)$, which equals $\bar C_i/m$ by (2), and the gradient is $qB(1-\sigma z)$. The silicon is still described by (10), so (3) becomes

$$\frac{C_b}{p}-\bar C_i=\kappa\,\frac{1-\sigma z}{1+\sigma z}\,\bar C_i.$$

Introduce $\rho=(1-\kappa)/(1+\kappa)$, for which $|\rho|<1$. Solving for $\bar C_i$ and expanding in a geometric series gives

$$\bar C_i=\frac{C_s}{p}\,\frac{1+\sigma z}{1+\rho\sigma z}=\frac{C_s}{p}\left[1+(1-\rho)\sum_{n=1}^\infty b_nz^n\right],\qquad b_n=\sigma^n(-\rho)^{n-1}.$$

The transformed dose is the integral of the deficit in (10) over $x>0$. With $C_b-C_s=\kappa C_s$ it is

$$\bar Q_w=\sqrt{\frac Dp}\left(\frac{C_b}{p}-\bar C_i\right)=\frac{C_s\sqrt D}{p^{3/2}}\left[\kappa-(1-\rho)\sum_{n=1}^\infty b_nz^n\right].$$

The inversion needs two transform pairs, valid for $a\ge0$:

$$\frac{e^{-a\sqrt p}}{p}\;\leftrightarrow\;\operatorname{erfc}\frac{a}{2\sqrt t},\qquad \frac{e^{-a\sqrt p}}{p^{3/2}}\;\leftrightarrow\;2\sqrt{\frac t\pi}\;g\!\left(\frac{a}{2\sqrt t}\right).$$

The first follows by comparing the silicon profile (5) with its transform (10), with $a=x/\sqrt D$. The second follows by integrating the first from $a$ to infinity and using (11).

The term $z^n$ has $a=2nw/\sqrt{D_o}$, so that $a/(2\sqrt t)=n\lambda$. The series may be inverted term by term, because $\sum|b_n|$ converges and both $\operatorname{erfc}$ and $g$ lie between 0 and 1 for positive arguments. With $Q=2\kappa C_s\sqrt{Dt/\pi}$ and $(1-\rho)/\kappa=1+\rho$, the results are

$$\frac{C_i}{C_s}=1+(1-\rho)\sum_{n=1}^\infty b_n\operatorname{erfc}(n\lambda),\qquad \frac{Q_w}{Q}=1-(1+\rho)\sum_{n=1}^\infty b_n\,g(n\lambda).\tag{17}$$

Both functions decrease, so $\operatorname{erfc}(n\lambda)\le\operatorname{erfc}\lambda$ and $g(n\lambda)\le g(\lambda)$. Also $\sum|b_n|=1/(1-|\rho|)$, and $1-|\rho|=2\min(1,\kappa)/(1+\kappa)$. Therefore

$$\frac{1-\rho}{1-|\rho|}=\max(1,\kappa),\qquad \frac{1+\rho}{1-|\rho|}=\max\!\left(1,\frac1\kappa\right),$$

and (16) follows from (17).

An oxide counts as thick, to a chosen relative tolerance, when both bounds in (16) lie below that tolerance. Since $\lambda$ decreases with time, a thickness that meets this condition at the end of an anneal meets it throughout.

## Problem 7. Boron under oxide annealed in hydrogen at 1000 °C

Silicon doped uniformly with boron to $C_b$ = 10¹⁷ cm$^{-3}$ lies under an undoped oxide of thickness $w$ = 100 nm. It is annealed in hydrogen at 1000 °C for up to 14400 s.

Treat this as a model system that obeys the premises of Problem 6. The hydrogen is taken to be inert in the sense of Premise 1, and any influence it has on the boron is taken to be contained in the three transport constants. Their assumed values at this temperature are $D$ = 2 × 10⁻¹⁴ cm$^2$/s, $D_o$ = 10⁻¹⁵ cm$^2$/s and $m$ = 0.3. All results below belong to this model.

(a) Find the concentrations on the two sides of the interface for a thick oxide.

(b) Find the depth $x_{1/2}$ and the transferred dose after 900 s, 3600 s and 14400 s.

(c) Verify that the oxide is thick to a relative tolerance of 0.01.

(d) Find the surface value, and the dose after 3600 s, for a second model ambient with the smaller assumed diffusivity $D_o$ = 10⁻¹⁷ cm$^2$/s and the same $D$ and $m$.

(e) Find the $D_o$ that a hypothetical reading $C_s/C_b$ = 0.7 would imply for the same $D$ and $m$.

**Solution.** (a) The diffusivities give $\sqrt{D_o/D}$ = 0.224, so $\kappa$ = 0.745. By (4), $C_s/C_b$ = 0.573, and the silicon side stands at $C_s$ = 5.73 × 10¹⁶ cm$^{-3}$ from the start of the anneal.

The sum $m+\sqrt{D_o/D}$ = 0.524 is less than 1. By (13) the oxide side is therefore richer than the bulk silicon: it holds 1.91 × 10¹⁷ cm$^{-3}$, or 1.91 times $C_b$.

(b) The surface deficit is $C_b-C_s$ = 4.27 × 10¹⁶ cm$^{-3}$. Equations (14) and (6) give the following values.

| $t$ (s) | $\sqrt{Dt}$ (nm) | $\sqrt{D_ot}$ (nm) | $x_{1/2}$ (nm) | $Q$ (cm$^{-2}$) |
|---|---|---|---|---|
| 900 | 42.4 | 9.49 | 40.5 | 2.04 × 10¹¹ |
| 3600 | 84.9 | 19.0 | 80.9 | 4.09 × 10¹¹ |
| 14400 | 170 | 37.9 | 162 | 8.18 × 10¹¹ |

Each fourfold increase of the time doubles the depth and the dose, while $C_s$ stays fixed. At every time the dose is the fraction $\kappa/(1+\kappa)$ = 0.427 of the dose $Q_{\rm Si}$ that a surface held at zero would remove.

(c) At the longest time $\lambda$ = 2.64. By (16), the relative error of the surface value is at most 1.9 × 10⁻⁴ and that of the dose at most 7.8 × 10⁻⁵. Both lie below the tolerance, so the interface concentrations in (a) and the doses in (b) hold to that tolerance whether the outer face retains the boron or releases it to the gas as a perfect sink.

The first bound equals the tolerance at $\lambda$ = 1.82 and the second at $\lambda$ = 1.68. The larger of these values, multiplied by $\sqrt{D_ot}$ at the longest time, gives a sufficient oxide thickness of 69.1 nm.

(d) The smaller diffusivity gives $\kappa$ = 0.0745 and $C_s/C_b$ = 0.931. It raises $\lambda$, and both bounds in (16) remain below the tolerance. The dose after 3600 s is 6.64 × 10¹⁰ cm$^{-2}$. The oxide diffusivity has fallen by a factor of 100 and $\kappa$ by a factor of 10. The dose, which is proportional to $\kappa/(1+\kappa)$, has fallen by the smaller factor 6.16.

(e) The reading corresponds to $\kappa=C_b/C_s-1$ = 0.429. Equation (15) then gives $D_o$ = 3.31 × 10⁻¹⁶ cm$^2$/s. For this value too, both bounds in (16) lie below the tolerance up to the longest time, so the oxide counts as thick and a reading taken at any time of the anneal gives the same $C_s/C_b$ to that tolerance.